# When drifting holes drag minority electrons along the field

## Question

A GaAs quantum well holds $p$ holes per unit area, supplied by acceptors in the barriers beside it. Light adds a smaller density $n<p$ of electrons; the hole density including the added holes is called $p$. A uniform field $E>0$ points along $x$ in the plane of the well. The elementary charge is $e>0$, so the force is $-eE$ on an electron and $+eE$ on a hole.

Each species drifts rigidly, with velocity $v_e$ or $v_h$ along $x$. Scattering by the lattice and by impurities alone would give the positive mobilities $\mu_{e0}$ and $\mu_{h0}$. Collisions between electrons and holes put a force per area $-\kappa np(v_e-v_h)$ on the electrons. The mobilities in the plasma are defined by $\mu_e=-v_e/E$ and $\mu_h=v_h/E$.

**(a)** Find $\mu_e$ and $\mu_h$ in the steady state, and the condition for $\mu_e<0$. Discuss the limits of weak and strong friction and the case $n\ge p$.

**(b)** Show that a negative $\mu_e$ agrees with energy conservation. Which way do the electrons move just after the field is switched on?

**(c)** Express $\kappa$ by the transport cross section $\sigma_{tr}$ of an electron-hole pair, for non-degenerate carriers at temperature $T$ and small drift.

**(d)** Express $\sigma_{tr}$ by the scattering phase shifts in two dimensions, and find the electron-hole attraction as screened statically by the holes.

**(e)** Evaluate the condition for $p=1.6\times10^{11}$ cm$^{-2}$, $n/p=0.05$, $T=50$ K and $E=20$ V/cm. Take $m_e=0.067\,m_0$, $m_h=0.35\,m_0$, relative permittivity 12.9, $\mu_{e0}=30\,000$ and $\mu_{h0}=10\,000$ cm$^2$/Vs. Compare with 77 K and 300 K, where $\mu_{h0}$ is 5000 and 300 cm$^2$/Vs.

**(f)** The well is 10 nm wide. Judge how secure the sign found at 50 K is.

## Model answers

### (a) Momentum balance

Dividing the friction force per area by $n$ gives the force on one electron. Momentum conservation gives the holes the opposite force per area, which is divided by $p$:

$$m_e\dot v_e=-eE-\frac{e}{\mu_{e0}}v_e-\kappa p(v_e-v_h),$$
$$m_h\dot v_h=eE-\frac{e}{\mu_{h0}}v_h-\kappa n(v_h-v_e).$$

Define the drag mobility $\mu_{eh}=e/(\kappa p)$ and the momentum transfer time $\tau_{eh}=m_e/(\kappa p)$, so that $\mu_{eh}=e\tau_{eh}/m_e$. With $A=1/\mu_{e0}$, $B=1/\mu_{h0}$, $C=1/\mu_{eh}$ and $r=n/p$, setting the accelerations to zero and dividing by $e$ gives

$$(A+C)v_e-Cv_h=-E,\qquad -rCv_e+(B+rC)v_h=E.$$

The determinant is

$$D=(A+C)(B+rC)-rC^2=AB+rAC+BC>0.$$

Cramer's rule gives

$$v_e=\frac{-E(B+rC)+CE}{D},\qquad v_h=\frac{(A+C)E-rCE}{D},$$

and therefore

$$\mu_e=\frac{B-(1-r)C}{D},\qquad \mu_h=\frac{A+(1-r)C}{D}.$$

Since $D$ is positive, $\mu_e<0$ requires $(1-r)C>B$, or

$$\boxed{\mu_{h0}>\frac{\mu_{eh}}{1-n/p}}\quad\Longleftrightarrow\quad \kappa(p-n)>\frac{e}{\mu_{h0}}.$$

At fixed $\kappa$ the condition does not contain $\mu_{e0}$. At the threshold the electrons stand still, so the lattice exerts no friction on them. The drag $\kappa pv_h$ then balances $eE$, while the holes obey $eE=(e/\mu_{h0}+\kappa n)v_h$; eliminating $v_h$ returns the threshold. Drag stronger than the electrons' own lattice friction is therefore not sufficient. What counts is the hole mobility: the smaller $\mu_{h0}$ is, the larger $\kappa(p-n)$ must be.

**Limits.** For $C\to0$, $\mu_e\to B/(AB)=\mu_{e0}$, as it must. For $C\to\infty$,

$$\mu_e\to-\frac{1-r}{B+rA},\qquad \mu_h\to+\frac{1-r}{B+rA}.$$

Both species then share one velocity, and the field pulls on their net charge, which is positive. For $r\to0$, $D=B(A+C)$ and

$$\mu_e=\frac{1-\mu_{h0}/\mu_{eh}}{1/\mu_{e0}+1/\mu_{eh}}.$$

For $n=p$ the numerator of $\mu_e$ is $B>0$, and for $n>p$ it is larger still, so the electrons move normally. For $n>p$ it is the holes that can reverse, if $(r-1)C>A$.

### (b) Energy and the first picoseconds

Multiply the steady electron equation by $nv_e$, the hole equation by $pv_h$, and add. The two friction terms combine to $-\kappa np(v_e-v_h)^2$, leaving

$$eE(pv_h-nv_e)=\frac{ne}{\mu_{e0}}v_e^2+\frac{pe}{\mu_{h0}}v_h^2+\kappa np(v_e-v_h)^2>0.$$

The left side is the current density times the field. The total current thus runs along the field and the plasma as a whole takes up energy. When $\mu_e<0$ the field does negative work on the electrons, and the holes supply that energy through the drag.

At switch-on both velocities vanish, so $\dot v_e=-eE/m_e$: the electrons start in the normal direction. At a later reversal $v_e=0$ and $\dot v_e\ge0$. The electron equation then demands $\kappa pv_h\ge eE$, or $v_h\ge\mu_{eh}E$. The electrons cannot turn round before the holes have reached this speed.

### (c) Friction from collisions

Let $\mathbf g=\mathbf v_e-\mathbf v_h$ now denote the relative velocity of one pair, $m_r=m_em_h/(m_e+m_h)$ the reduced mass and $\mathbf V$ the centre-of-mass velocity. Then

$$\mathbf v_e=\mathbf V+\frac{m_h}{m_e+m_h}\mathbf g.$$

An elastic collision keeps $\mathbf V$ and turns $\mathbf g$ by an angle $\theta$ into $\mathbf g'$. The electron momentum changes by $m_r(\mathbf g'-\mathbf g)$. Deflections by $\theta$ and $-\theta$ are equally likely, so the part perpendicular to $\mathbf g$ averages out and $-m_r\mathbf g(1-\cos\theta)$ remains. In two dimensions a cross section is a length. With

$$\sigma_{tr}=\int_0^{2\pi}\frac{d\sigma}{d\theta}(1-\cos\theta)\,d\theta$$

and collision rate $pg\,d\sigma$, the mean force on an electron is

$$\mathbf F=-p\,m_r\langle\mathbf g\,g\,\sigma_{tr}(g)\rangle.$$

Both species are taken as Maxwellian in their drifting frames. The difference of two Gaussian velocities is Gaussian, with mean $\mathbf w$ equal to the relative drift and variance $kT/m_e+kT/m_h=kT/m_r$ per component. To first order in $\mathbf w$,

$$P(\mathbf g)=\frac{m_r}{2\pi kT}e^{-m_r|\mathbf g-\mathbf w|^2/2kT}\simeq P_0(g)\left(1+\frac{m_r\,\mathbf g\cdot\mathbf w}{kT}\right).$$

The term with $P_0$ alone gives no force. In the other, the angular average of $\mathbf g(\mathbf g\cdot\mathbf w)$ is $g^2\mathbf w/2$, so

$$\mathbf F=-p\,\mathbf w\,\frac{m_r^2}{2kT}\langle g^3\sigma_{tr}\rangle_0 .$$

Put $x=m_rg^2/2kT$. Then $P_0\,d^2g$ becomes $e^{-x}dx$ and $g^2=2kTx/m_r$. Comparison with $\mathbf F=-\kappa p\,\mathbf w$ yields

$$\boxed{\kappa=m_r\int_0^\infty x\,e^{-x}\,g\,\sigma_{tr}(g)\,dx}.$$

### (d) Cross section and screened attraction

**Phase shifts.** Far from the centre the relative wave is $e^{ikx}+f(\theta)e^{ikr}/\sqrt r$, with $k=m_rg/\hbar$ and $d\sigma/d\theta=|f|^2$. In this expression $x$ is the coordinate along $\mathbf g$. The plane wave is $\sum_m i^mJ_m(kr)e^{im\theta}$. With the potential, $J_m$ is replaced by $e^{i\delta_m}R_m$, where

$$R_m\to\sqrt{\frac{2}{\pi kr}}\cos\left(kr-\frac{m\pi}{2}-\frac{\pi}{4}+\delta_m\right).$$

The factor $e^{i\delta_m}$ leaves the incoming wave unchanged. The outgoing wave gains the factor $e^{2i\delta_m}$, and $\frac12(e^{2i\delta_m}-1)=ie^{i\delta_m}\sin\delta_m$. Since $i^me^{-im\pi/2}=1$,

$$f=\sqrt{\frac{2}{\pi k}}\,e^{i\pi/4}\sum_{m=-\infty}^{\infty}e^{i\delta_m}\sin\delta_m\,e^{im\theta}.$$

In $\int|f|^2(1-\cos\theta)d\theta$ the 1 keeps equal $m$ and the cosine couples neighbours:

$$\sigma_{tr}=\frac4k\sum_m\left[\sin^2\delta_m-\sin\delta_m\sin\delta_{m+1}\cos(\delta_{m+1}-\delta_m)\right].$$

Relabelling half of the first sum replaces $\sin^2\delta_m$ by $\frac12(\sin^2\delta_m+\sin^2\delta_{m+1})$. Expanding both sides confirms

$$\sin^2a+\sin^2b-2\sin a\sin b\cos(a-b)=\sin^2(a-b).$$

Hence $\sigma_{tr}=(2/k)\sum_m\sin^2(\delta_{m+1}-\delta_m)$. As $\delta_{-m}=\delta_m$, the pairs with $m<0$ repeat those with $m\ge0$:

$$\boxed{\sigma_{tr}=\frac4k\sum_{m=0}^{\infty}\sin^2(\delta_{m+1}-\delta_m)}.$$

**Screening.** Treat the well as a thin sheet in a medium of permittivity $\varepsilon$. A sheet charge $\rho_q$ of wavenumber $q$ has a potential falling as $e^{-q|z|}$. The jump of its slope gives $2q\phi_q=\rho_q/\varepsilon$. An electron contributes $\rho_q=-e$. The holes, with chemical potential $\zeta$, respond by $\delta p=-(\partial p/\partial\zeta)e\phi_q$. Thus

$$2\varepsilon q\phi_q=-e-e^2\frac{\partial p}{\partial\zeta}\phi_q,$$

and the energy $e\phi_q$ of a hole is

$$V_q=-\frac{e^2}{2\varepsilon(q+q_s)},\qquad q_s=\frac{e^2}{2\varepsilon}\frac{\partial p}{\partial\zeta}.$$

For one parabolic, twofold degenerate hole band, $p=(m_hkT/\pi\hbar^2)\ln(1+e^{\zeta/kT})$. With $y=\pi\hbar^2p/(m_hkT)$ this means $e^{\zeta/kT}=e^y-1$, and

$$\frac{\partial p}{\partial\zeta}=\frac{m_h}{\pi\hbar^2}\frac{1}{1+e^{-\zeta/kT}}=\frac{m_h}{\pi\hbar^2}\left(1-e^{-y}\right).$$

In real space

$$V(r)=-\frac{e^2}{4\pi\varepsilon}\int_0^\infty\frac{q\,J_0(qr)}{q+q_s}\,dq .$$

The phase shifts follow from the regular solutions of

$$R''+\frac{R'}{r}+\left[k^2-\frac{2m_r}{\hbar^2}V(r)-\frac{m^2}{r^2}\right]R=0.$$

### (e) The GaAs well

The reduced mass is $0.0562\,m_0$ and $q_s=0.230$ nm$^{-1}$. At the thermal wavenumber, where $x=1$ and $k=0.080$ nm$^{-1}$, numerical integration of the radial equation gives $\sigma_{tr}=38.6$ nm. The Born approximation would give 25.7 nm, a third less, so the attraction is too strong for it here. The thermal integral of part (c) gives $\kappa=2.673\times10^{-34}$ kg m$^2$/s. With $p=1.6\times10^{15}$ m$^{-2}$,

$$\mu_{eh}=\frac{1.602\times10^{-19}}{2.673\times10^{-34}\times1.6\times10^{15}}\ \frac{\mathrm{m^2}}{\mathrm{Vs}}=0.375\ \frac{\mathrm{m^2}}{\mathrm{Vs}},$$

or 3746 cm$^2$/Vs, which corresponds to $\tau_{eh}=0.14$ ps. The threshold is $3746/0.95=3943$ cm$^2$/Vs. The hole mobility of 10 000 cm$^2$/Vs exceeds it 2.5 times, so the model gives a negative $\mu_e$. Four digits are kept here and below only so that the arithmetic can be followed. The numerical solution is itself uncertain by about 0.1%, and part (f) shows that the model is far less accurate.

In units of $10^{-5}$ Vs/cm$^2$, $A=3.33$, $B=10.0$ and $C=26.7$. Then $(1-r)C=25.4$ and $D=33.3+4.4+267=305$ in the squared unit, so that

$$\mu_e=\frac{10.0-25.4}{305}\times10^5\simeq-5.0\times10^3\ \mathrm{cm^2/Vs},$$
$$\mu_h=\frac{3.33+25.4}{305}\times10^5\simeq9.4\times10^3\ \mathrm{cm^2/Vs}.$$

The electrons drift along the field at $1.0\times10^5$ cm/s, behind the holes at $1.9\times10^5$ cm/s. Of the power drawn from the field, 96.8% is lost by the holes to lattice and impurities, 2.8% in electron-hole friction and 0.5% by the electrons to lattice and impurities. At fixed $\kappa$, $\mu_e$ stays negative up to $n/p=1-3746/10\,000=0.63$.

Integrated from rest, the electrons first reach $-4.6\times10^4$ cm/s and reverse after 1.1 ps. Part (b) explains the delay. The holes must first reach $\mu_{eh}E=7.5\times10^4$ cm/s. Without drag they approach $\mu_{h0}E$ with the time constant $m_h\mu_{h0}/e=2.0$ ps, and pass that speed after $2.0\ln[1/(1-0.375)]=0.9$ ps. Drag on the holes and the inertia of the electrons both add to this time.

With the same densities and masses, the other temperatures give:

| $T$ (K) | threshold (cm$^2$/Vs) | $\mu_{h0}$ (cm$^2$/Vs) | ratio |
|---|---|---|---|
| 50 | 3943 | 10 000 | 2.54 |
| 77 | 4003 | 5000 | 1.25 |
| 300 | 6255 | 300 | 0.05 |

From 50 K to 300 K the threshold rises 1.6 times, while the assumed hole mobility falls 33 times. The return to normal motion in this table comes mainly from the loss of hole mobility.

### (f) How secure is the sign?

The changes below refer to $\mu_{eh}=3746$ cm$^2$/Vs at 50 K.

**Screening.** The holes need not respond as in the static limit. As a trial range, not a bound, halving $q_s$ gives 3011 and doubling it gives 6960 cm$^2$/Vs. The likely direction is weaker screening, because the holes cannot fully follow a collision. In the Born approximation, the random-phase response at the wavenumber and frequency actually transferred lowers $\mu_{eh}$ to about half its value with constant $q_s$. Halving $q_s$ within the same approximation has an effect of similar size. The change favours the negative sign.

**Well width.** Spreading both carriers over the lowest hard-wall state weakens the attraction at short distance. In the Born approximation this raises the threshold 1.29 times. The attraction is too strong for that approximation, as part (e) showed. Phase shifts for the same potential give a factor of 1.64, or a threshold of about 6500 cm$^2$/Vs.

**Hole mass.** The value $0.35\,m_0$ is the heavy-hole mass for motion across the well. In the plane the mass near the band edge is smaller, and mixing with light holes makes it depend on energy, so a single value is a simplification. With $m_h=0.2\,m_0$ and $\mu_{h0}$ held fixed, $\mu_{eh}$ becomes 3972 cm$^2$/Vs. A smaller mass also makes the holes more degenerate, which strengthens the effect described next.

**Occupied hole states.** If the energy transfer is small, the fraction of hole scattering allowed by the Pauli principle is $\int f(1-f)d\epsilon/\int f\,d\epsilon$, with $f$ the Fermi function. For a constant density of states this equals $f(0)/y=(1-e^{-y})/y=0.88$, which raises the threshold 1.13 times.

**Electrons that do not share momentum.** Few minority electrons collide with each other, so a rigid drift is doubtful. Let the holes be heavy, and let $\nu_e$ and $\nu_{eh}$ be the rates at which an electron loses momentum to the lattice and to the holes. Collisions with the holes relax the electrons towards a Maxwellian $f_0$ shifted by $v_h$. The linear Boltzmann equation for the deviation $f_1$ is

$$\frac{eEv_x}{kT}f_0=-\nu_ef_1-\nu_{eh}\left(f_1-\frac{m_ev_xv_h}{kT}f_0\right).$$

With $\nu=\nu_e+\nu_{eh}$ and $\langle\cdot\rangle=\int_0^\infty xe^{-x}(\cdot)\,dx$, solving for $f_1$ and averaging $v_x$ gives

$$v_e=v_h\left\langle\frac{\nu_{eh}}{\nu}\right\rangle-\frac{eE}{m_e}\left\langle\frac1\nu\right\rangle .$$

For $n\to0$, $v_h=\mu_{h0}E$, and the threshold is $(e/m_e)\langle1/\nu\rangle/\langle\nu_{eh}/\nu\rangle$. With a constant $\nu_e=e/(m_e\mu_{e0})$ it is 4094 cm$^2$/Vs, 9% above the rigid-drift value. Here $\nu_{eh}=pm_rg\sigma_{tr}/m_e$ is taken from the thin sheet with the finite hole mass; for the 10 nm well the excess is 24%. It now depends on $\mu_{e0}$ through $\nu_e$.

Each of these changes alone leaves the sign negative. Multiplying all the unfavourable factors, with the Born factor for the width, gives 3.1, more than the available 2.5. That product exceeds the margin only through the factor 1.86 from doubling $q_s$, which is the unlikely direction. Without it, and with the 10 nm values 1.64 for the width and 1.24 for electrons that do not share momentum, the product is about 2.4, almost the whole margin. Such products are only a rough guide, since the effects need not simply multiply. The thin-sheet model thus gives a negative sign at 50 K, but does not guarantee it for the real well. At 77 K the well width alone raises the threshold 1.78 times, to about 7100 cm$^2$/Vs, above the hole mobility of 5000. With static screening the 10 nm well then has a positive $\mu_e$; weaker dynamic screening works the other way, so the sign at 77 K is undecided.

**Excitons.** In the thin-sheet model the screened attraction binds a pair by 1.4 meV, against $kT=4.3$ meV. The width of the well lowers this energy to 0.6 meV, and the two ratios estimated next to 0.46 and 3.6. Chemical equilibrium of ideal gases, with the spin factors cancelling, gives the ratio of bound to free electrons as

$$p\,\frac{2\pi\hbar^2}{m_rkT}\left(e^{E_b/kT}-1\right)=1.2.$$

The $-1$ is a subtraction chosen so that the bound share vanishes with the binding energy $E_b$; without it the ratio would be 4.4. With the subtraction about half the electrons in a thin sheet would be bound in equilibrium, and without it more, so a plasma of free carriers is a doubtful assumption at 50 K. An exciton is neutral, and holes drifting past should push it along the field. That this preserves the sign of the mean electron motion is a conjecture.

**Smaller effects.** If holes lose energy in an assumed 50 ps, they gain $e\mu_hE^2\times50$ ps $=0.19$ meV, little beside $kT$. The relative drift is 0.5% of the thermal speed $\sqrt{2kT/m_r}$, which supports the linear expansion. The second heavy-hole subband lies 32 meV up for hard walls, far above $kT$ at 50 K but comparable with it at 300 K. The 300 K threshold is therefore rough, though the ratio of 0.05 leaves a wide margin. Hard walls overstate the gaps: with a barrier of about 130 meV the second heavy-hole level lies about 22 meV up, and the first light-hole level, for a mass near $0.09\,m_0$, only about 14 meV up.

**The real case.** Negative mobility of minority electrons has been observed in p-doped GaAs wells at low temperature, which agrees with the sign found here. The mobilities used are rough typical values; real ones vary strongly with doping, interfaces and temperature. Real wells depart from the thin-sheet assumption, and at this width that raises the statically screened threshold at 50 K by about 64%. For a given sample the hole mobility should be measured without added electrons and compared with a threshold calculated for its own well width, density and temperature. The numerical output gives the remaining values.

## Numbers as computed

```
relative permittivity 12.9, m_e 0.067 m0, m_h 0.35 m0
hole density 1.60e+11 cm^-2, n/p 0.05, T 50 K
field 20 V/cm, well width 10 nm
input mu_e0 30000, mu_h0 10000 cm^2/Vs
thermal energy kT 4.309 meV
reduced mass 0.0562 m0, Bohr radius 12.14 nm
screening wavenumber q_s 0.2300 1/nm
thermal relative wavenumber 0.0797 1/nm
transport cross section there 38.55 nm
Born value there 25.68 nm
pair friction kappa 2.673e-34 kg m^2/s
electron-hole time tau_eh 0.1427 ps
drag mobility mu_eh 3746 cm^2/Vs
threshold hole mobility at n/p 0.05: 3943 cm^2/Vs
largest n/p for negative mu_e 0.625
electron mobility mu_e -5041 cm^2/Vs
hole mobility mu_h 9416 cm^2/Vs
drift v_e 1.008e+05 cm/s, v_h 1.883e+05 cm/s
electron velocity extreme before reversal -4.564e+04 cm/s
electron velocity reverses at 1.127 ps
loss shares e-lattice, h-lattice, e-h: 0.0046 0.9675 0.0279
T 50 K: threshold 3943, rough mu_h0 10000 cm^2/Vs, ratio mu_h0/threshold 2.54
T 77 K: threshold 4003, rough mu_h0 5000 cm^2/Vs, ratio mu_h0/threshold 1.25
T 300 K: threshold 6255, rough mu_h0 300 cm^2/Vs, ratio mu_h0/threshold 0.05
neglected effects at the example's temperature:
mu_eh with q_s halved 3011 cm^2/Vs
mu_eh with q_s doubled 6960 cm^2/Vs
mu_eh with m_h 0.2 m0 3972 cm^2/Vs
mu_eh factor from well width (Born) 1.288
Pauli factor on hole scattering 0.883
threshold, unthermalised electrons, n->0 4094 cm^2/Vs
all unfavourable factors multiplied 3.14
available margin mu_h0/threshold 2.54
screened pair binding energy 1.402 meV
Saha ratio bound/free electrons 1.216
hole heating for energy time 50 ps 0.188 meV
relative drift / thermal speed 0.0053
second heavy-hole subband gap (hard walls) 32.2 meV
test errors: friction 3.5e-05, Born 6.0e-04, grid 7.0e-04
```
